# Oxygen-limited copper corrosion: the diffusion ceiling and its first correction

## Result

Copper stands in water whose bulk is kept saturated with air. Oxygen reaches the metal by diffusing through a stagnant layer of thickness $\delta$ and is consumed at the surface with first-order rate constant $k$. If diffusion is the slow step, the surface recedes at

$$
v = v_{\rm lim}\left[1-\varepsilon+O(\varepsilon^2)\right],\qquad
v_{\rm lim}=\frac{4}{z}\,\frac{\Omega D c}{\delta},\qquad
\varepsilon=\frac{D}{k\delta}\ll 1 .
$$

Here $c$ is the number of dissolved O$_2$ molecules per volume in the bulk, $D$ their diffusivity, $\Omega$ the volume per copper atom in the metal, and $z$ the charge of the copper ion formed.

For $\delta=10^6$ angstrom and Cu$^{2+}$ as product, $v_{\rm lim}$ is about 0.70 angstrom/s, or 2.2 mm/year. This is a ceiling within the model, not a prediction for copper protected by an oxide film.

The algebra uses atomic units, so the elementary charge is one and a current density is a number of electrons per area and time. Numbers are in angstrom, eV and seconds, and only the main results are converted.

## Which oxidant, and how much copper

The model takes oxygen as the only oxidant. For dissolution to Cu$^{2+}$ this can be checked against the obvious rival, the hydrogen ion. Let $\theta=0.0257$ eV be the thermal energy at 298.15 K. Written as reductions, the three half-reactions release, per electron,

$$
w_{\rm Cu}=0.34\ \text{eV}+\frac{\theta}{2}\ln a_{\rm Cu},\qquad
w_{\rm O}=1.23\ \text{eV}+\frac{\theta}{4}\ln\!\left(p_{\rm O}a_{\rm H}^4\right),\qquad
w_{\rm H}=\frac{\theta}{2}\ln\frac{a_{\rm H}^2}{p_{\rm H}} .
$$

These energies are relative to the standard hydrogen electrode. The two standard values are rough inputs, $a$ denotes an activity, and $p$ is a gas pressure divided by 1 bar. Metal and water have unit activity.

Take $a_{\rm H}=10^{-7}$, $a_{\rm Cu}=10^{-6}$, $p_{\rm O}=0.21$ and $p_{\rm H}=10^{-6}$. Copper is oxidized, so its half-reaction runs backwards and its energy is subtracted:

$$
w_{\rm O}-w_{\rm Cu}=0.64\ \text{eV},\qquad
w_{\rm H}-w_{\rm Cu}=-0.40\ \text{eV}.
$$

Oxygen can drive the dissolution under these conditions; hydrogen ions cannot. With hydrogen ions alone, equilibrium is reached at a Cu$^{2+}$ activity of only $3\times10^{-20}$. For Cu$^+$ as product, oxygen as sole oxidant remains an assumption.

The activities used here describe the bulk water. At the ceiling rate, unbuffered water at the surface would become more alkaline and richer in copper, so a solid hydroxide or oxide could form there and hinder the reaction.

Assume also that oxygen is reduced fully to water. Conservation of atoms and charge then gives

$$
\frac{4}{z}\,\mathrm{Cu}+\mathrm{O_2}+4\,\mathrm{H^+}
\longrightarrow \frac{4}{z}\,\mathrm{Cu}^{z+}+2\,\mathrm{H_2O}.
$$

Two oxygen atoms make two water molecules, which need four hydrogen ions. The charge on the left is therefore 4, and $4/z$ copper ions of charge $z$ carry the same charge on the right. Each O$_2$ takes four electrons and removes two copper atoms as Cu$^{2+}$, or four as Cu$^+$. In neutral water free hydrogen ions are scarce, but water molecules can supply them and leave hydroxide ions behind. The model therefore sets no separate limit on their supply.

## Steady diffusion with a reacting surface

Let $x$ run from the metal, $x=0$, into the water, and let $C(x)$ be the oxygen density in the layer. The bulk condition is $C(\delta)=c$; the surface value $C(0)=c_s$ is still unknown. No oxygen is consumed inside the layer, so in the steady state

$$
D\,\frac{d^2C}{dx^2}=0
\quad\Longrightarrow\quad
C(x)=c_s+(c-c_s)\frac{x}{\delta}.
$$

The diffusive flux in the $+x$ direction is $-D\,dC/dx$. The flux towards the metal has the opposite sign:

$$
J=D\,\frac{dC}{dx}=\frac{D(c-c_s)}{\delta}.
$$

The surface consumes what arrives, so $J=kc_s$. These two relations give $c-c_s=J\delta/D$ and $c_s=J/k$. Adding them eliminates $c_s$:

$$
c=J\left(\frac{\delta}{D}+\frac1k\right)
\quad\Longrightarrow\quad
J=\frac{c}{\delta/D+1/k}.
$$

Transport and reaction act as two resistances in series. Each arriving molecule removes $4/z$ atoms of volume $\Omega$, so the recession speed and the electron flux are

$$
v=\frac4z\,\Omega J,\qquad j=4J .
$$

The electron flux does not depend on $z$, whereas the metal loss does.

## Fast surface reaction: leading order and first correction

Take the factor $\delta/D$ out of the denominator:

$$
J=\frac{Dc}{\delta}\,\frac{1}{1+\varepsilon},\qquad \varepsilon=\frac{D}{k\delta}.
$$

Since $(1-\varepsilon)(1+\varepsilon)=1-\varepsilon^2$, division by $1+\varepsilon$ gives

$$
\frac1{1+\varepsilon}=1-\varepsilon+\frac{\varepsilon^2}{1+\varepsilon}.
$$

The first two terms are the stated result. The remainder is positive and smaller than $\varepsilon^2$, measured relative to the limiting rate.

The correction has a geometric reading. Multiplying the numerator and denominator of $J$ by $D$ gives

$$
J=\frac{Dc}{\delta+D/k}.
$$

A finite reaction rate acts like an additional water layer of thickness $D/k$. The surface density $c_s=J/k=c\,\varepsilon/(1+\varepsilon)$ is then small but not zero, which reduces the gradient that drives the flux.

For $k\delta/D=100$, $\varepsilon=0.01$. Leading order gives the fraction 1 of the ceiling, the first correction gives 0.99, and the full formula gives 0.9901. At $k\delta/D=1$ the expansion is useless: its first two terms cancel, while the full formula gives one half.

## The opposite limit: slow surface reaction

When $\eta=k\delta/D=1/\varepsilon$ is small, take $1/k$ out of the denominator instead:

$$
J=\frac{kc}{1+\eta}=kc\left[1-\eta+O(\eta^2)\right].
$$

At leading order the surface sees the bulk oxygen density and the layer thickness drops out. The correction describes slight depletion at the surface, where $c_s=c/(1+\eta)$. For $\eta=0.01$ the speed is 0.0069 angstrom/s, about 1% of the ceiling.

Real copper can corrode far below the diffusion ceiling: its loss in neutral fresh water is very roughly 0.01 mm/year. Such a low rate does not by itself show which step is slow. If an oxide film hinders the oxygen reaction, a small effective $k$ can describe this crudely at fixed conditions. That $k$ depends on the film and on the electrical potential of the metal, and the model does not calculate it. If the film instead hinders the release of copper ions, the rate need not be proportional to $c$, and the formula with constant $k$ does not apply.

## How fast the steady state is reached

Let the layer initially have uniform density $c$, and let a perfectly absorbing surface, $\varepsilon=0$, be switched on at $t=0$. Write

$$
C(x,t)=c\,\frac{x}{\delta}+u(x,t).
$$

The first term is the steady profile. The remainder obeys $\partial u/\partial t=D\,\partial^2u/\partial x^2$, vanishes at both ends, and starts as $u(x,0)=c(1-x/\delta)$. It can therefore be expanded in sine functions:

$$
u=\sum_{m=1}^{\infty}b_m\sin\frac{m\pi x}{\delta}\,e^{-m^2t/\tau},
\qquad \tau=\frac{\delta^2}{\pi^2D}.
$$

With $s=x/\delta$, projection on each sine and integration by parts give

$$
b_m=2c\int_0^1(1-s)\sin(m\pi s)\,ds
=2c\left[\frac1{m\pi}-\frac1{m\pi}\int_0^1\cos(m\pi s)\,ds\right]
=\frac{2c}{m\pi}.
$$

The last integral vanishes for every positive integer $m$. Differentiating $C$ at $x=0$ turns each sine into a factor $m\pi/\delta$, which cancels the $m\pi$ in $b_m$. Hence, for $t>0$,

$$
\frac{J(t)}{J_{\rm lim}}
=1+2\sum_{m=1}^{\infty}e^{-m^2t/\tau}
=1+2e^{-t/\tau}+O(e^{-4t/\tau}),\qquad J_{\rm lim}=\frac{Dc}{\delta},
$$

where the last form holds at late times. The flux starts above its steady value because oxygen already near the metal has only a short way to travel.

With the data below, $\tau=0.51$ s. After one $\tau$ the flux is 1.773 times its steady value; the steady term and the first correction together give $1+2e^{-1}=1.736$. After five $\tau$ the ratio is 1.013. A numerical solution of the diffusion equation on a grid confirmed both ratios and, separately, the steady series-resistance formula.

During one $\tau$ the metal recedes by 0.35 angstrom at the steady speed, a negligible distance beside $\delta$. The steady formula can therefore follow the moving surface, provided the flow maintains the layer thickness.

## Numerical estimate

The rough room-temperature inputs are $c=1.5\times10^{-7}$ angstrom$^{-3}$, $D=2.0\times10^{11}$ angstrom$^2$/s and a copper lattice parameter of 3.6 angstrom. The face-centred cubic cell contains four atoms, so

$$
\Omega=\frac{3.6^3}{4}=11.66\ \text{angstrom}^3 .
$$

The limiting oxygen flux is

$$
J_{\rm lim}=\frac{(2.0\times10^{11})(1.5\times10^{-7})}{10^6}
=0.030\ \text{angstrom}^{-2}\,\text{s}^{-1}.
$$

Four electrons per molecule give $j=0.120$ electrons/(angstrom$^2$ s), or about 190 µA/cm$^2$. For Cu$^{2+}$,

$$
v_{\rm lim}=2\times11.66\times0.030=0.70\ \text{angstrom/s}\approx2.2\ \text{mm/year}.
$$

For Cu$^+$ the factor 2 becomes 4, giving 1.40 angstrom/s, or 4.4 mm/year. The charge of the product thus changes the estimate by a factor of two.

The layer thickness matters as much. For Cu$^{2+}$, halving $\delta$ raises the ceiling to 1.40 angstrom/s and doubling it lowers the ceiling to 0.35 angstrom/s. Since $\delta$ depends on the flow, the result is best read as a few millimetres per year at most for this layer. The numerical output lists the inputs and results.

## Where the estimate fails

**Oxygen is not renewed.** Consider a closed, stirred water column of height $L\gg\delta$ above the metal. Let $f(t)$ be the remaining fraction of its oxygen, with $f(0)=1$. Per unit area the column holds $cLf$ molecules and loses $Dcf/\delta$ per unit time:

$$
cL\frac{df}{dt}=-\frac{Dc}{\delta}f
\quad\Longrightarrow\quad
f=e^{-t/T},\qquad T=\frac{L\delta}{D}.
$$

The total metal loss is the time integral of the recession speed:

$$
\int_0^\infty v_{\rm lim}e^{-t/T}\,dt=v_{\rm lim}T=\frac4z\,\Omega cL .
$$

Both $D$ and $\delta$ cancel, because they determine how quickly the oxygen is used and not how much there is. For $L=10^{10}$ angstrom, $T=5.0\times10^4$ s and the loss as Cu$^{2+}$ is $3.5\times10^4$ angstrom. A year at the ceiling would use the oxygen of more than 600 such columns, so a yearly rate presupposes a continuing supply of air.

**Oxygen reacts inside the layer.** Dissolved Cu$^+$ may itself be oxidized before it leaves the layer. If oxygen is consumed at a plane $x=\ell$ instead of at the metal, its diffusion path is $\delta-\ell$ and its flux is $Dc/(\delta-\ell)$, larger than $Dc/\delta$. The ceiling derived here does not cover that case.

**Another oxidant is present.** The metal loss then follows from the electron uptake of both oxidants together, and the oxygen supply alone no longer bounds it. When the surface reactions are slow, the two uptakes can influence each other through the potential of the metal, so rates found for each oxidant alone cannot simply be added.

## Calculated quantities

```
O2 number density (rough input): 1.5e-07 1/angstrom^3
O2 diffusivity (rough input): 2.0e+11 angstrom^2/s
Layer thickness: 1.0e+06 angstrom
Cu lattice parameter (rough input): 3.6 angstrom
Volume per Cu atom: 11.66 angstrom^3
Temperature: 298.15 K
Thermal energy: 0.0257 eV
Cu2+/Cu standard energy (rough input): 0.34 eV/electron
O2/H2O standard energy (rough input): 1.23 eV/electron
H+/H2 standard energy (reference zero): 0 eV/electron
H+ activity: 1.0e-07 (dimensionless)
Cu2+ activity: 1.0e-06 (dimensionless)
O2 pressure: 0.21 bar
H2 pressure: 1.0e-06 bar
Energy released, O2 as oxidant: 0.64 eV/electron
Energy released, H+ as oxidant: -0.40 eV/electron
Cu2+ equilibrium activity with H+/H2: 3e-20
Cu atoms removed per O2, Cu2+ product: 2
Cu atoms removed per O2, Cu+ product: 4
Limiting O2 flux: 0.030 molecules/(angstrom^2 s)
Limiting electron flux: 0.120 electrons/(angstrom^2 s)
Limiting current density: 192 microampere/cm^2
Recession speed, Cu2+ product: 0.70 angstrom/s
Recession speed, Cu2+ product: 2.2 mm/year
Recession speed, Cu+ product: 1.40 angstrom/s
Recession speed, Cu+ product: 4.4 mm/year
Cu2+ speed, layer 5.0e+05 angstrom: 1.40 angstrom/s
Cu2+ speed, layer 2.0e+06 angstrom: 0.35 angstrom/s
Diffusive transfer speed D/delta: 2.0e+05 angstrom/s
k*delta/D = 100: Cu2+ speed 0.6929 angstrom/s, fraction of ceiling 0.9901
k*delta/D = 1: Cu2+ speed 0.3499 angstrom/s, fraction of ceiling 0.5000
k*delta/D = 0.01: Cu2+ speed 0.0069 angstrom/s, fraction of ceiling 0.0099
Relaxation time tau: 0.51 s
Flux / steady flux after 1 tau: 1.773
Flux / steady flux after 5 tau: 1.013
Cu2+ recession at steady speed during tau: 0.35 angstrom
Closed water column height: 1.0e+10 angstrom
Closed column oxygen decay time: 5.0e+04 s
Maximum Cu2+ metal loss in closed column: 3.50e+04 angstrom
```
